\section*{Walker breakdown of a N\'eel wall in Pt/Co/AlO$_x$}

\textbf{Lecturer:} Model the cobalt layer of a Pt/Co/AlO$_x$ stack as a thin film magnetised along $\pm z$. One straight wall, normal to $x$, separates an up domain on its left from a down domain on its right. The unit magnetisation is $\mathbf m=(\sin\theta\cos\varphi,\ \sin\theta\sin\varphi,\ \cos\theta)$, and a constant field $H>0$ points along $+z$. There is no pinning, no current and no thermal noise. The premise of the $q$--$\varphi$ model is a rigid profile with fixed width parameter $\Delta$ and an angle $\varphi$ that is uniform across the wall:
\begin{equation}
\theta(x,t)=2\arctan e^{(x-q(t))/\Delta},\qquad \theta'=\frac{\sin\theta}{\Delta},\qquad \dot\theta=-\dot q\,\theta'.
\label{profile}
\end{equation}

\textbf{Student:} Which energies depend on $\varphi$?

\textbf{Lecturer:} Two. Magnetic charges in the wall cost $\tfrac12\mu_0M_sH_K m_x^2$ per volume, with $H_K>0$. In a bulk Bloch wall the demagnetising field of a component $m_x$ is $-M_sm_x$, which gives $H_K=M_s$; in a film we keep $H_K$ as a parameter. The interfacial Dzyaloshinskii--Moriya interaction (DMI) adds, in the sign convention used here,
\begin{equation}
w_D=-D\,(m_z\partial_xm_x-m_x\partial_xm_z)=-D\cos\varphi\;\theta',\qquad D\ge 0 .
\end{equation}
Since $\int\sin^2\theta\,dx=\Delta\int_0^\pi\sin\theta\,d\theta=2\Delta$ and $\int\theta'dx=\pi$, the $\varphi$-dependent energy per wall area is
\begin{equation}
\sigma(\varphi)=\mu_0M_sH_K\Delta\cos^2\varphi-\pi D\cos\varphi .
\label{sigma}
\end{equation}

\textbf{Student:} What if $D$ has the other sign?

\textbf{Lecturer:} Then replace $\varphi$ by $\varphi+\pi$. This restores \eqref{sigma} with $|D|$, so the velocities below are unchanged.

\subsection*{Equations of motion}

\textbf{Lecturer:} The Landau--Lifshitz--Gilbert equation, with $\gamma>0$ and damping $\alpha>0$, is
\begin{equation}
\dot{\mathbf m}=-\gamma\mu_0\,\mathbf m\times\mathbf H_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m}.
\end{equation}
The effective field is minus the functional derivative of the energy per wall area $E$ with respect to $\mathbf m$, divided by $\mu_0M_s$. The components along the polar and azimuthal unit vectors are
\begin{equation}
\sin\theta\,\dot\varphi=\frac{\gamma}{M_s}\frac{\delta E}{\delta\theta}+\alpha\dot\theta,\qquad
\dot\theta+\alpha\sin\theta\,\dot\varphi=-\frac{\gamma}{M_s\sin\theta}\frac{\delta E}{\delta\varphi}.
\label{llg}
\end{equation}

\textbf{Student:} These hold at every $x$, but you have only two unknowns. How do you choose what to keep?

\textbf{Lecturer:} By projecting onto the two allowed motions. Multiply the first equation by $\theta'$ and integrate over $x$. Because $\partial\theta/\partial q=-\theta'$, the energy term contains $\int(\delta E/\delta\theta)\,\theta'dx=-dE/dq$. Internal energies do not change when the wall is translated, while the Zeeman energy changes by $-2\mu_0M_sH$ per unit displacement. Hence the integral equals $2\mu_0M_sH$. With $\int\sin\theta\,\theta'dx=2$ and $\int\theta'^2dx=2/\Delta$,
\begin{equation}
\dot\varphi+\frac{\alpha\dot q}{\Delta}=\gamma\mu_0H .
\label{first}
\end{equation}
Multiply the second equation of \eqref{llg} by $\sin\theta$ and integrate. Now $\int(\delta E/\delta\varphi)\,dx=d\sigma/d\varphi$, and division by $-2\Delta$ gives
\begin{equation}
\frac{\dot q}{\Delta}-\alpha\dot\varphi=\frac{\gamma}{2M_s\Delta}\frac{d\sigma}{d\varphi}=\gamma\mu_0F(\varphi),
\label{second}
\end{equation}
\begin{equation}
F(\varphi)=a\sin\varphi-\frac{H_K}{2}\sin2\varphi,\qquad a=\frac{\pi}{2}H_D,\qquad H_D=\frac{D}{\mu_0M_s\Delta}.
\label{F}
\end{equation}
Insert $\dot q/\Delta$ from \eqref{second} into \eqref{first}:
\begin{equation}
(1+\alpha^2)\,\dot\varphi=\gamma\mu_0\,[H-\alpha F(\varphi)].
\label{phidot}
\end{equation}

\subsection*{Steady motion and its limit}

\textbf{Student:} If the DMI exerts a torque, shouldn't it make the steady wall faster?

\textbf{Lecturer:} Not at fixed $\Delta$ and $H$. Steady motion means $\dot\varphi=0$, and \eqref{first} then gives
\begin{equation}
v=\frac{\gamma\mu_0\Delta}{\alpha}H ,
\label{steady}
\end{equation}
with no $D$ in it. What $D$ changes is how long a steady angle exists. By \eqref{phidot} that angle must satisfy $F(\varphi)=H/\alpha$, so the limit is
\begin{equation}
H_W=\alpha F_{\max}.
\label{HW}
\end{equation}
For $D=0$ the maximum of $F$ is $H_K/2$, and $H_W=\alpha H_K/2$.

\textbf{Student:} And for a N\'eel wall?

\textbf{Lecturer:} At $H=0$ a small deviation from $\varphi=0$ decays if $F'(0)=a-H_K>0$. So take $a>H_K$. The condition $F'=0$ reads $2H_K\cos^2\varphi-a\cos\varphi-H_K=0$. One root for $\cos\varphi$ exceeds 1. The other lies between $-1$ and 0:
\begin{equation}
\cos\varphi_W=\frac{a-\sqrt{a^2+8H_K^2}}{4H_K},\qquad
F_{\max}=\sin\varphi_W\,(a-H_K\cos\varphi_W),
\label{Fmax}
\end{equation}
with $0<\varphi_W<\pi$. From $\varphi=0$ the function $F$ rises to this maximum and then falls to zero at $\varphi=\pi$; being odd, it is negative for $-\pi<\varphi<0$. For $0<H<H_W$ a wall starting at $\varphi=0$ therefore turns until it reaches the first root of $F=H/\alpha$. There $F'>0$, so small deviations decay.

\textbf{Student:} Does that prove that DMI raises the breakdown field?

\textbf{Lecturer:} Yes. Since $F(\pi/2)=a$, we have $F_{\max}\ge a>H_K$. Every N\'eel wall of this model thus has $H_W>\alpha H_K$, more than twice the value at $D=0$ for the same $\alpha$ and $H_K$.

\subsection*{Above breakdown}

\textbf{Student:} Above $H_W$ the angle keeps turning. Why doesn't the wall just oscillate in place?

\textbf{Lecturer:} Average and see. For $H>H_W$ the right side of \eqref{phidot} is positive at every angle. One full turn takes the time
\begin{equation}
T=\frac{1+\alpha^2}{\gamma\mu_0}\int_0^{2\pi}\frac{d\varphi}{H-\alpha F(\varphi)} .
\end{equation}
The mean of $\dot\varphi$ is $2\pi/T$, so the time average of \eqref{first} gives
\begin{equation}
\bar v=\frac{\gamma\mu_0\Delta}{\alpha}\left[H-\frac{G(H)}{1+\alpha^2}\right],\qquad
G(H)=2\pi\left[\int_0^{2\pi}\frac{d\varphi}{H-\alpha F(\varphi)}\right]^{-1}.
\label{general}
\end{equation}

\textbf{Student:} Can the integral be done?

\textbf{Lecturer:} It can when one of the two torques is absent. Then $\alpha F=H_W\sin\psi$, with $\psi=\varphi$ for $H_K=0$ and $\psi=2\varphi+\pi$ for $D=0$. A full turn of $\varphi$ covers one or two whole periods of $\psi$, so in both cases the integral over $\varphi$ equals the integral over one period of $\psi$. With $u=\tan(\psi/2)$,
\begin{equation}
\int_{-\pi}^{\pi}\frac{d\psi}{H-H_W\sin\psi}
=\int_{-\infty}^{\infty}\frac{2\,du}{H(1+u^2)-2H_Wu}
=\frac{2\pi}{\sqrt{H^2-H_W^2}},
\end{equation}
where the last step completes the square in $u$. Hence $G=\sqrt{H^2-H_W^2}$ and
\begin{equation}
\bar v=\frac{\gamma\mu_0\Delta}{\alpha}\left[H-\frac{\sqrt{H^2-H_W^2}}{1+\alpha^2}\right].
\label{walker}
\end{equation}

\textbf{Student:} Is the mobility then negative for all $H>H_W$?

\textbf{Lecturer:} No. Differentiate \eqref{walker}:
\begin{equation}
\frac{d\bar v}{dH}=\frac{\gamma\mu_0\Delta}{\alpha}\left[1-\frac{H}{(1+\alpha^2)\sqrt{H^2-H_W^2}}\right].
\end{equation}
This is negative just above $H_W$ and changes sign at
\begin{equation}
H_{\min}=H_W\,\frac{1+\alpha^2}{\alpha\sqrt{2+\alpha^2}} .
\label{Hmin}
\end{equation}
Beyond $H_{\min}$ the mean velocity rises again.

\textbf{Student:} And at high field, with both torques present?

\textbf{Lecturer:} Use \eqref{general}. Because $|\alpha F|\le H_W$, the function $G$ lies between $H-H_W$ and $H+H_W$, so $G/H\to1$ and
\begin{equation}
\frac{\bar v}{H}\to\frac{\gamma\mu_0\Delta}{\alpha}\left[1-\frac1{1+\alpha^2}\right]=\gamma\mu_0\Delta\,\frac{\alpha}{1+\alpha^2}\qquad(H\to\infty).
\label{asym}
\end{equation}
This precessional mobility is $\alpha^2/(1+\alpha^2)$ times the steady one.

\subsection*{Numbers for the model stack}

\textbf{Lecturer:} All parameters here are assumed: $\mu_0M_s=$ 1.4 T, $\Delta=$ 5 nm, $D=$ 0.001 J/m$^2$, $\mu_0H_K=$ 0.03 T, $\alpha=$ 0.3, and $\gamma=g\mu_B/\hbar$ with $g=$ 2. Equation \eqref{F} gives $\mu_0a=$ 0.282 T. This exceeds $\mu_0H_K$, so the wall at rest is a N\'eel wall.

\textbf{Student:} Where does it break down?

\textbf{Lecturer:} Equation \eqref{Fmax} gives $\varphi_W=$ 96.0 degrees, and \eqref{HW} gives $\mu_0H_W=$ 0.0851 T. With $D=0$ and the other parameters kept, it would be 0.00450 T. The velocity at breakdown, from \eqref{steady}, rises from 13.2 m/s without DMI to 249 m/s with it.

\textbf{Student:} Now double the field to $2H_W$. May I put the new $H_W$ into \eqref{walker}?

\textbf{Lecturer:} That formula was derived for a single torque, and here both act, so evaluate the integral in \eqref{general}. It gives $\bar v=$ 102 m/s. Your shortcut gives 102 m/s, which agrees within 2 per cent for these parameters. Either way, the wall at twice the breakdown field is slower than at breakdown. At still higher fields \eqref{asym} applies, and the ratio $\bar v/H$ tends to 0.0826 of its steady value.